\section*{Heat of transport from a driven lattice gas, with Onsager reciprocity}

\section{The problem}

Potassium ions fill most of the sites in a narrow tunnel of a titanate crystal. One end is hot. In the example below, ions drift towards the cold end until a chemical or electrical gradient stops them. The size of that opposing gradient is set by the heat of transport $Q^*$. A driven simulation can find it in two ways: balance the gradients and read their ratio at zero current, or drive a current at uniform temperature and measure the energy that each ion carries. Reciprocity says that the two agree at vanishing forcing. When driven currents are sampled, very weak forcing leaves the signal buried in noise, so stronger forcing is used and the results are extrapolated to zero. The energy carried by a hop must also be defined with care.

\section{Model and fluxes}

Sites $i=1,\dots,N$ hold $n_i=0$ or $1$ ion. Adjacent ions repel with energy $V$. Each end site also feels $Vc$, the mean field of the ions beyond the end, where $c$ is the reference occupancy. Site $b$ has a heat bath with
\begin{equation}
\beta_b=\beta+\theta x_b,\qquad x_b=\frac{b-(N+1)/2}{N-1},\qquad \beta=\frac1{kT}.
\end{equation}
Thus $x_b$ runs from $-\tfrac12$ to $\tfrac12$, and $\theta=\beta_R-\beta_L>0$ means a hot left end. Ion reservoirs have $(\beta\mu)_{L,R}=(\beta\mu)_0\pm X/2$, where $\mu$ is the full electrochemical potential.

Let $b_{\rm old}$ and $b_{\rm new}$ be the repulsion energies of the hopping ion before and after the hop. The saddle lies at $E_m$ above the energy of an isolated ion and does not feel the neighbours. The climb and descent are
\begin{equation}
E_\uparrow=E_m-b_{\rm old},\qquad E_\downarrow=E_m-b_{\rm new}.
\end{equation}
A fraction $\varphi$ of the climb comes from the departure bath $d$ and the rest from the arrival bath $a$:
\begin{equation}
w=\nu\exp\{-[\varphi\beta_d+(1-\varphi)\beta_a]E_\uparrow\}.
\end{equation}
The reverse hop climbs $E_\downarrow$ and takes the fraction $\varphi$ from $a$. Run backwards in time, this uptake is the release of the forward hop. The energies received by the baths are therefore
\begin{align}
q_d&=-\varphi E_\uparrow+(1-\varphi)E_\downarrow,\\
q_a&=-(1-\varphi)E_\uparrow+\varphi E_\downarrow .
\end{align}
Dividing $w$ by the reverse rate $\nu\exp\{-[\varphi\beta_a+(1-\varphi)\beta_d]E_\downarrow\}$ and collecting $\beta_d$ and $\beta_a$ gives
\begin{equation}
\ln\frac{w}{w_{\rm rev}}=\beta_dq_d+\beta_aq_a .
\end{equation}
The sum $q_d+q_a=E_\downarrow-E_\uparrow=b_{\rm old}-b_{\rm new}$ is the configuration energy released, as it should be.

At an end site, insertion ($s=1$) or removal ($s=-1$) changes the configuration energy by $\Delta E$. Its rate is $\nu e^{-\beta E_m}\exp\{\tfrac12[s(\beta\mu)_{L,R}-\beta_b\Delta E]\}$, and the end bath receives $-\Delta E$. The log ratio to the reverse event is then $s(\beta\mu)_{L,R}-\beta_b\Delta E$.

Let $u_b$ be the mean energy rate into bath $b$, $J$ the ion current to the right, and $J_u=\sum_bx_bu_b$. In a steady state with probabilities $P(C)$, the entropy production is
\begin{equation}
\frac{\sigma}{k}=\sum_{C,C'}P(C)\,w(C\to C')\ln\frac{w(C\to C')}{w(C'\to C)} .
\end{equation}
The usual extra term in $\ln[P(C)/P(C')]$ is the mean rate of change of $-\ln P$, which vanishes. Inserting the log ratios gives $\sum_b\beta_bu_b+J[(\beta\mu)_L-(\beta\mu)_R]$. The mean stored energy is constant, so $\sum_bu_b=0$ and the common $\beta$ drops out:
\begin{equation}
\sigma/k=XJ+\theta J_u. \label{entropy}
\end{equation}
This holds at any forcing and identifies the conjugate pairs. At $\theta=0.2\beta$ and $X=0.8$, for the example below, the event sum and the force--flux sum both give $12.346\ \mathrm{ns^{-1}}$.

\section{Why the two routes agree}

Write the forces as $f=(X,\theta)$. Give each event two displacements. The first, $d_n$, is $\tfrac12$ for an ion crossing either reservoir contact to the right, $-\tfrac12$ for one crossing to the left, and zero for inner hops. The second, $d_u$, is $\sum_bx_bq_b$, with $-\Delta E$ as the bath energy of a contact event. Their mean rates are $J$ and $J_u$, because both contacts carry the same steady current. Both displacements change sign for the reverse event. With $\Phi=\beta E-(\beta\mu)_0\sum_in_i$, the log ratios become
\begin{equation}
\ln\frac{w(C\to C')}{w(C'\to C)}=\Phi(C)-\Phi(C')+f\cdot d(C\to C').
\end{equation}
Define a matrix $M(\chi)$ with off-diagonal elements $M_{C'C}=w(C\to C')e^{\chi\cdot d}$ and minus the escape rates on the diagonal. Let $g(\chi,f)$ be its eigenvalue of largest real part. At $\chi=0$ it is zero, with left vector $(1,1,\dots)$ and right vector $P$. First-order perturbation theory then gives $J_\alpha=\partial g/\partial\chi_\alpha$ at $\chi=0$. Using the log ratio,
\begin{align}
M_{CC'}(\chi)&=w(C'\to C)e^{-\chi\cdot d}\nonumber\\
&=e^{\Phi(C')}\,w(C\to C')e^{-(\chi+f)\cdot d}\,e^{-\Phi(C)} .
\end{align}
So the transpose of $M(\chi)$ is similar to $M(-\chi-f)$, and
\begin{equation}
g(\chi,f)=g(-\chi-f,f).
\end{equation}
Differentiate with respect to $\chi_\alpha$ and then $f_\gamma$, and set both arguments to zero. The left side is $L_{\alpha\gamma}=\partial J_\alpha/\partial f_\gamma$. On the right, the first derivative gives $-\partial_{\chi_\alpha}g$. The second acts on both arguments and gives $\partial_{\chi_\alpha}\partial_{\chi_\gamma}g-L_{\alpha\gamma}$. Hence
\begin{equation}
L_{\alpha\gamma}=\frac12\left.\frac{\partial^2g}{\partial\chi_\alpha\partial\chi_\gamma}\right|_0=L_{\gamma\alpha}.
\end{equation}
The second derivatives are the growth rates of the covariances of the transported amounts, so $L$ also has no negative eigenvalue. Sampling these covariances at equilibrium would give the same coefficients with no forcing to extrapolate; the driven routes are followed here.

In the linear regime $J=L_{nn}X+L_{nu}\theta$ and $J_u=L_{un}X+L_{uu}\theta$. Setting $J=0$ in one run and $\theta=0$ in the other gives
\begin{equation}
U^*\equiv-\left.\frac X\theta\right|_{J=0}=\frac{L_{nu}}{L_{nn}}=\frac{L_{un}}{L_{nn}}=\left.\frac{J_u}{J}\right|_{\theta=0}.
\end{equation}
This is the energy of transport. At finite forcing the two ratios need not agree.

\section{Extrapolation and pseudocode}

Reflecting the chain maps $(X,\theta,J,J_u)$ to minus itself. If $X_0$ stops the current at $\theta$, then $-X_0$ stops it at $-\theta$, so the null ratio is even in $\theta$. Likewise $J_u/J$ is even in $X$ at $\theta=0$. For forcing $f$, $f/2$, $f/4$ and $R(f)=R_0+af^2+bf^4+\dots$,
\begin{align}
A&=\tfrac13[4R(f/2)-R(f)]=R_0-\tfrac14bf^4+\dots,\\
B&=\tfrac13[4R(f/4)-R(f/2)]=R_0-\tfrac1{64}bf^4+\dots,\\
R_0&=\tfrac1{15}(16B-A)+O(f^6).
\end{align}

\begin{verbatim}
build(N): for each configuration and channel
    store target, ion move, bath energies q[b],
    and the climb energy drawn from each bath
steady(theta, X):
    fill rates w; assemble generator G
    replace one row of G P = 0 by sum(P) = 1
    solve; return J, Ju
null route, for theta = t, t/2, t/4:
    find X with J(theta, X) = 0; R = -X/theta
isothermal route, for X = x, x/2, x/4:
    R = Ju(0, X) / J(0, X)
extrapolate each route; compare the limits
repeat at a second length; remove the edges
subtract h to obtain Q*
\end{verbatim}

The last two lines are derived next.

\section{From the chain to the bulk}

At zero current and small $\theta$, each bulk spacing contributes $U^*\theta/(N-1)$ to the rise of $\beta\mu$ from left to right. The two edge regions together add a further $a_e\theta/(N-1)$, where $a_e$ is an energy that no longer depends on $N$ once the chain is long enough to separate them. The total rise is $U_N\theta$, so
\begin{equation}
(N-1)U_N=(N-1)U^*+a_e .
\end{equation}
Subtracting this relation for two lengths removes $a_e$:
\begin{equation}
U^*\simeq\frac{(N_2-1)U_{N_2}-(N_1-1)U_{N_1}}{N_2-N_1}. \label{edge}
\end{equation}

The bulk value also has a closed form in this model. Take the isothermal chain with $\beta\mu$ falling by $g$ per site, and try $P=P_{\rm eq}(1+A)$ with $A=-g\sum_iin_i$. By detailed balance, the net probability flow into $C$, divided by $P_{\rm eq}(C)$, is $\sum_{C'}w(C\to C')[A(C')-A(C)]$. A hop to the right changes $A$ by $-g$, and one to the left by $+g$. The flow is therefore $-g$ times the total right-hop rate minus the total left-hop rate. These cancel cluster by cluster. A single ion has equal rates both ways. In a longer cluster each end ion has one neighbour behind it, so both ends hop with the same factor $e^{\beta V}$. The trial state is thus stationary away from the ends, to first order in $g$.

Pair a right hop $C\to C'$ with its reverse. Their equilibrium flows are equal and $A(C)-A(C')=g$. The net ion current is $g\langle w\rangle$, and the net energy displacement per bond is $g\langle wD\rangle$. Here $w$ is the right-hop rate, zero if the hop is blocked, and $D$ is the energy displacement in units of the spacing. Stored interaction energy must be included in $D$. Its mean moment is constant in a steady state, so including it leaves $J_u$ unchanged. Without it, the heat exchanged at the two contacts would add a term that spans the whole chain. With it, a contact event moves energy by less than one spacing, so the bulk bonds alone set the long-chain limit.

Put the departure site at 0 and the arrival site at 1, with $n_l$ and $n_r$ the occupancies at $-1$ and $2$. The arrival bath contributes $q_a$. The energy $Vn_l$ disappears at $-\tfrac12$, and $Vn_r$ appears at $\tfrac32$:
\begin{align}
D&=\varphi(E_m-Vn_r)-(1-\varphi)(E_m-Vn_l)+\tfrac12Vn_l+\tfrac32Vn_r\nonumber\\
&=(2\varphi-1)E_m+(\tfrac32-\varphi)V(n_l+n_r).
\end{align}

The averages follow from the transfer matrix with elements $1,\sqrt z,\sqrt z,ze^{-\beta V}$, where $z=e^{\beta\mu}$. Its largest eigenvalue is
\begin{equation}
\lambda=\tfrac12\left[1+ze^{-\beta V}+\sqrt{(1-ze^{-\beta V})^2+4z}\right].
\end{equation}
Let $P(b|a)$ be the probability of occupancy $b$ beside a site of occupancy $a$. Then $P(0|0)=1/\lambda$, $P(1|1)=ze^{-\beta V}/\lambda$ and $P(0|1)P(1|0)=z/\lambda^2$. Write $p=P(1|0)=1-1/\lambda$. The site ahead adjoins an empty site, so the mean of $n_r$ is $p$. The site behind is weighted by $e^{\beta Vn_l}$, and
\begin{equation}
P(1|1)e^{\beta V}=\frac z\lambda=\lambda P(0|1)\,p=P(0|1)\frac p{1-p}.
\end{equation}
The weights for $n_l=1$ and $0$ thus stand in the ratio $p:(1-p)$, so its weighted mean is also $p$. Therefore
\begin{equation}
U^*=(2\varphi-1)E_m+(3-2\varphi)Vp. \label{closed}
\end{equation}

\section{Heat of transport}

At zero current $d(\beta\mu)=U^*d\beta$. Define the partial enthalpy $h=\partial(\beta\mu)/\partial\beta$ at fixed $c$. For a neutral composition variable,
\begin{equation}
d(\beta\mu)=h\,d\beta+\beta\frac{\partial\mu}{\partial c}dc .
\end{equation}
Equating the two and using $d\beta=-\beta\,dT/T$ gives
\begin{equation}
\frac{dc}{dT}=-\frac{Q^*}{T\,\partial\mu/\partial c},\qquad Q^*=U^*-h. \label{soret}
\end{equation}
Positive $Q^*$ enriches the cold end. If charge neutrality holds $c$ fixed, an electrical potential $\psi$ provides the balance. With $\psi=0$ at the reference point, $h\,d\beta+\beta e\,d\psi=U^*d\beta$, and so
\begin{equation}
\frac{d\psi}{dT}=-\frac{Q^*}{eT}. \label{voltage}
\end{equation}
This is the internal potential; electrode contributions to a measured voltage are separate.

Two limits check the subtraction. For few ions, $p$ and $h$ vanish and $Q^*=(2\varphi-1)E_m$. For a nearly full chain, $p\to1$ and an added ion meets two neighbours, so $h\to2V$ and
\begin{equation}
Q^*\to(2\varphi-1)(E_m-V).
\end{equation}
Here $E_m-V$ is the barrier for an ion hopping into an isolated vacancy. Both limits vanish for an even split of the climb, $\varphi=\tfrac12$.

\section{Worked example}

Take $T=600$ K, spacing 0.3 nm, $E_m=0.25$ eV, $V=0.06$ eV, $c=0.75$, $\varphi=0.8$ and $\nu=10$ THz. Eight sites are solved at $\theta/\beta=0.2$, 0.1 and 0.05, and at $X=0.8$, 0.4 and 0.2. The energies of transport, in eV, are

\begin{center}
\begin{tabular}{lcc}
forcing & null route & isothermal route\\
full & 0.2230134 & 0.2229744\\
half & 0.2231289 & 0.2231190\\
quarter & 0.2231579 & 0.2231555\\
limit & 0.2231676 & 0.2231676
\end{tabular}
\end{center}

For the null route, $A=0.2231289+0.0001155/3=0.2231674$ eV and $B=0.2231579+0.0000290/3=0.2231676$ eV; the last step leaves $0.2231676$ eV. The two limits differ by $4\times10^{-11}$ eV. These digits test the numerical identity; the rough model parameters do not justify them as material data. Separate thermal and chemical runs give $L_{nu}=L_{un}=1.01111\ \mathrm{eV\,ns^{-1}}$. With $L_{nn}=4.5307\ \mathrm{ns^{-1}}$ their ratio is again 0.2232 eV.

Ten sites give 0.223413 eV. Equation~(\ref{edge}) yields $(9\times0.223413-7\times0.223168)/2=0.2243$ eV. The closed form uses $p=0.88421$:
\begin{equation}
U^*=0.6(0.25)+1.4(0.06)(0.88421)=0.2243\ \mathrm{eV}.
\end{equation}
With $h=0.1031$ eV,
\begin{equation}
Q^*=0.2243-0.1031=0.121\ \mathrm{eV}=11.7\ \mathrm{kJ\,mol^{-1}}.
\end{equation}
Since $\partial\mu/\partial c=0.396$ eV, equation~(\ref{soret}) gives $dc/dT=-0.1212/(600\times0.396)=-5.1\times10^{-4}\ \mathrm{K^{-1}}$. At fixed composition, equation~(\ref{voltage}) gives $-0.20\ \mathrm{mV\,K^{-1}}$.

\section{Cost and sampling}

There are $2^N$ configurations and $N+1$ channels. A dense generator needs memory of order $4^N$ and a solve of order $8^N$, so this method suits short chains. Its sparse form has at most $(N+2)2^N$ non-zero elements. Longer chains call for kinetic Monte Carlo, in which a random channel is tried and accepted with probability $w/w_{\max}$. Each trial advances time by $1/[(N+1)w_{\max}]$, whether accepted or not.

A current error $\delta J$ shifts the null ratio by $\delta J/(L_{nn}\theta)$. Very weak forcing therefore amplifies both rounding and sampling noise. Write the noise as $\epsilon/f$ and the forcing bias as $|a|f^2$, with $f=\theta/\beta$. Their sum is least where $-\epsilon/f^2+2|a|f=0$, or
\begin{equation}
f=\left(\frac{\epsilon}{2|a|}\right)^{1/3}.
\end{equation}

In the example, 4000 independent walkers made 8000 recorded trials each at $X=-0.4$ and again at $X=-1.2$, with $f=0.2$. Linear interpolation to zero current gave $0.2238\pm0.0012$ eV (one standard error). The master equation with the same two drives gives 0.2235 eV. Its true null ratio is 0.2230 eV, so the wide bracket adds 0.5 meV, more than the forcing bias of $-0.15$ meV. A narrower second bracket is the cure. Ignoring that interpolation error, $\epsilon=0.2\times1.2=0.24$ meV and $|a|=0.154/0.04=3.9$ meV, so the best forcing is $f\approx0.3$. Weaker forcing would be worse at this sampling effort.

An isothermal run at $X=0.8$, with the same number of walkers and trials, gave $0.2227\pm0.0002$ eV, against 0.2230 eV from the master equation. Its smaller error has a reason. The noise in $J_u-U^*J$ is governed by
\begin{equation}
L_{uu}-\frac{L_{un}^2}{L_{nn}}=0.2277-0.2256=0.0021\ \mathrm{eV^2\,ns^{-1}},
\end{equation}
about one per cent of $L_{uu}$. Most of the energy noise follows the ion noise and cancels in the ratio. Lattice heat conduction, absent here, would add to $L_{uu}$ and weaken this advantage if its fluctuations were included in the measured flux.

\section{Failure modes}

\textbf{Wrong release of heat.} Keep the same rates but book all of $E_\downarrow$ to the arrival bath. Energy is still conserved, yet the isothermal route now gives 0.2652 eV for eight sites, 0.042 eV above the null route. The booked energy no longer matches the rate ratio. A conserved total energy is thus no proof of a correct heat flux; the log-ratio identity for each event is the sharper check.

\textbf{Broken mirror symmetry.} Unequal ends, or reservoirs not placed symmetrically about the reference state, allow a term linear in forcing. The extrapolation above then leaves an error of first order. Averaging the ratios at $+f$ and $-f$ removes the odd terms.

\textbf{Another temperature profile.} If $T$ rather than $\beta$ is linear, $T_b=T(1+\tau x_b)$, then $\beta_b=\beta(1-\tau x_b+\tau^2x_b^2-\dots)$. Equation~(\ref{entropy}) gains a term in $\sum_bx_b^2u_b$. Its force is of order $\tau^2$, so the zero-forcing limit survives, but the finite-forcing identity in two fluxes does not.

\textbf{Neighbour forces at the saddle.} If the saddle energy depends on the neighbours, the cluster cancellation and equation~(\ref{closed}) can fail. Reciprocity remains, because its proof needs only the rate ratio and the sign change of $d$. The numerical route must then replace the closed form. With half of the old and new repulsion energies added to the saddle, it gives $Q^*=0.144$ eV, 19\% above the example value.

\section{The real tunnel}

Hollandite-type titanates do hold potassium in one-dimensional tunnels, with a site spacing near 0.3 nm and partial filling. The spacing and occupancy used here are in that regime. The barrier and repulsion are round model values, and $\varphi$ is a model choice. The bare Coulomb repulsion of two ions 0.3 nm apart is 4.8 eV, so $V=0.06$ eV assumes screening by a factor of about 80. Weaker screening matters: doubling $V$ to 0.12 eV, with all else fixed, lowers $Q^*$ to about 0.085 eV. At $V=0.24$ eV, a screening factor of 20, $Q^*$ is below 0.01 eV; the climb $E_m-V$ has then almost vanished and the hopping picture is at its limit. The simulated gradients, 14 to 58 K/nm, are far beyond ordinary device gradients, which is why the limit of zero forcing matters. Real ions also repel beyond the nearest site. Adding a trial second-neighbour repulsion of 0.03 eV at the same occupancy lowers $Q^*$ to 0.094 eV, a fall of 23\%. This is only the second term of a $1/r$ tail; the third, 0.02 eV, lowers $Q^*$ further to about 0.076 eV. The largest uncertainty sized here is $\varphi$: with all else fixed, $Q^*$ is 0.003 eV for an even split and 0.200 eV if the whole climb is supplied at departure. Just below an even split it changes sign, reaching $-0.194$ eV if the whole climb is supplied at arrival, so even the direction of the drift rests on this choice. Defects that block a tunnel can stop single-file transport altogether; they and hops between tunnels are not sized here. The value 0.121 eV therefore belongs to the stated model and is no prediction for a particular crystal. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
temperature: 600 K
site spacing: 0.3 nm
isolated-ion barrier: 0.25 eV
neighbour repulsion V: 0.06 eV
occupancy: 0.75
departure share of climb energy: 0.8
attempt frequency: 10 THz
isolated-ion hop rate, one direction: 79.45 1/ns
thermal energy kT: 0.051704 eV
reference beta*mu: 2.9673
null run 1: ends 666.7 and 545.5 K, 57.72 K/nm, U = 0.2230134 eV
null run 2: ends 631.6 and 571.4 K, 28.64 K/nm, U = 0.2231289 eV
null run 3: ends 615.4 and 585.4 K, 14.29 K/nm, U = 0.2231579 eV
isothermal run 1: drive 0.8, U = 0.2229744 eV
isothermal run 2: drive 0.4, U = 0.2231190 eV
isothermal run 3: drive 0.2, U = 0.2231555 eV
zero-forcing U, null route, 8 sites: 0.2231676 eV
zero-forcing U, isothermal route, 8 sites: 0.2231676 eV
difference of the two routes: 3.7e-11 eV
forcing bias of null run 1: -0.154 meV
U with released heat booked wrongly: 0.26517 eV
L_nn: 4.5307 1/ns
L_nu from thermal forcing: 1.011112 eV/ns
L_un from chemical forcing: 1.011112 eV/ns
L_uu: 0.22771 eV^2/ns
entropy production/k, from events: 12.34599 1/ns
entropy production/k, from forces: 12.34599 1/ns
U for 6 and 10 sites: 0.222727 and 0.223413 eV
bulk U from 6,8 and from 8,10 sites: 0.224270 and 0.224273 eV
filled probability beside an empty site: 0.88421
bulk U, closed formula: 0.224274 eV
partial enthalpy h: 0.10308 eV
heat of transport Q*: 0.1212 eV
heat of transport Q*: 11.694 kJ/mol
dmu/dc: 0.39596 eV
zero-current dc/dT: -0.0005101 1/K
balancing dpsi/dT at fixed composition: -0.202 mV/K
Monte Carlo null U: 0.2238 +- 0.0012 eV (master equation, same two drives: 0.2235 eV)
Monte Carlo isothermal U: 0.2227 +- 0.0002 eV
largest drift rate of Ising weights, saddle coupling 0.5: 28.7 1/ns
second-neighbour repulsion tried: 0.03 eV
Q* with second-neighbour repulsion: 0.09362 eV
Q* with half the neighbour force at the saddle: 0.1442 eV
Q* if the departure share is 0.5: 0.003028 eV
Q* if the departure share is 1.0: 0.2 eV
\end{verbatim}
